\section*{Classical harmonic transition temperature between two stable oxide polymorphs}

\section{From vibrations to a free energy}

\textbf{Q.} Two polymorphs of an oxide have the same composition. Phase A has the lower static energy, so I would expect A at every temperature. Why should phonons change that?

\textbf{A.} At temperature $T$ and zero pressure the stable phase has the lower Helmholtz free energy $F$, not the lower energy. A phase with softer vibrations explores more configuration space and gains entropy. To make this quantitative, take a crystal of $N_f$ formula units. Let $u_i$ be the displacements of its atoms from equilibrium, $m_i$ the masses and $\Phi_{ij}$ the second derivatives of the energy. First derivatives vanish at equilibrium, so to second order
\begin{equation}
H=N_fE+\sum_i\frac{p_i^2}{2m_i}+\frac12\sum_{ij}\Phi_{ij}u_iu_j ,
\end{equation}
where $E$ is the static energy per formula unit. Put $Q_i=\sqrt{m_i}\,u_i$ and $P_i=p_i/\sqrt{m_i}$. The factors $\sqrt{m_i}$ cancel in $dQ_i\,dP_i=du_i\,dp_i$. An orthogonal rotation, which also preserves volume, then diagonalizes $\Phi_{ij}/\sqrt{m_im_j}$, with eigenvalues $\omega_s^2$:
\begin{equation}
H=N_fE+\sum_s\tfrac12\left(P_s^2+\omega_s^2Q_s^2\right).
\end{equation}

\textbf{Q.} What if one $\omega_s^2$ is negative?

\textbf{A.} Then the structure is a saddle, the Gaussian integral over $Q_s$ diverges, and this method gives no free energy. I therefore require both phases to be dynamically stable: $\omega_s^2>0$ for every mode except the three uniform translations. For a stable mode,
\begin{align}
Z_s&=\frac1{2\pi\hbar}\int dP\,e^{-P^2/2k_BT}\int dQ\,e^{-\omega_s^2Q^2/2k_BT}\nonumber\\
&=\frac1{2\pi\hbar}\sqrt{2\pi k_BT}\,\frac{\sqrt{2\pi k_BT}}{\omega_s}
=\frac{k_BT}{\hbar\omega_s}.
\end{align}
Since $F=-k_BT\ln Z$, the free energy per formula unit is
\begin{equation}
F=E+k_BT\sum\ln\frac{\hbar\omega}{k_BT}.
\end{equation}
From here on, $\sum$ without an index means the sum over all vibrations of the crystal divided by $N_f$. The translations are left out: for equal total mass and equal room for the centre of mass they contribute equally to both phases.

\section{The crossing}

\textbf{Q.} The two phases may have different primitive cells. How can their modes be compared?

\textbf{A.} They need not be paired. Equal numbers of the same atoms give equal numbers of modes, so the terms containing $\hbar$ and $k_BT$ cancel between the two sums. With $\Delta E=E_B-E_A>0$,
\begin{align}
F_B-F_A&=\Delta E+k_BT\left(\sum\ln\omega_B-\sum\ln\omega_A\right)\nonumber\\
&=\Delta E-k_BT\,L,\qquad
L=\sum\ln\omega_A-\sum\ln\omega_B .
\label{df}
\end{align}
The unit of frequency drops out of $L$. When modes are listed in any order, $L$ is the sum of the logarithmic ratios $\ln(\omega_A/\omega_B)$.

\textbf{Q.} So where is the transition?

\textbf{A.} Setting \eqref{df} to zero gives
\begin{equation}
\boxed{T_c=\frac{\Delta E}{k_BL}\qquad(L>0).}
\label{tc}
\end{equation}
The difference falls linearly with $T$, so A is stable below $T_c$ and B above. If $L\le0$, the difference stays positive and this model has no transition. Individual modes may be stiffer in B; only the total must favour it.

\textbf{Q.} Does the vibrational energy not enter the latent heat?

\textbf{A.} Classical equipartition gives each vibration the energy $k_BT$, whatever its frequency. With equal mode counts these energies cancel, so $U_B-U_A=\Delta E$. The entropy change follows from \eqref{df}:
\begin{equation}
\Delta S=-\frac{\partial(F_B-F_A)}{\partial T}=k_BL,\qquad
T_c\,\Delta S=\Delta E .
\end{equation}
In this classical harmonic model at fixed volumes, the latent heat is the static energy difference.

\textbf{Q.} Can the crossing be found without inserting the mode formula?

\textbf{A.} Yes, for a small system. Take two coupled coordinates with masses $1$ and $2.7$, $\hbar=k_B=1$, $\Delta E=1.7$ and
\begin{equation}
\Phi_A=\begin{pmatrix}3&-0.8\\-0.8&2\end{pmatrix},\qquad
\Phi_B=\begin{pmatrix}1.5&0.4\\0.4&1.2\end{pmatrix}.
\end{equation}
Direct quadrature over positions and momenta puts the crossing at $T=2.870972$. Equation \eqref{tc} gives the same seven digits.

\section{Masses and soft phonons}

\textbf{Q.} Frequencies depend on mass. Would heavier oxygen shift $T_c$?

\textbf{A.} Not classically. Add a weak restoring term $\varepsilon m_i$ to each diagonal element of $\Phi$, and let $M$ be the diagonal mass matrix. Then
\begin{equation}
\frac{\det(\Phi+\varepsilon M)}{\det M}=\prod_s(\omega_s^2+\varepsilon)
\simeq\varepsilon^3\prod_s{}'\omega_s^2 ,
\label{det1}
\end{equation}
where the prime omits the three translations. Now use as coordinates the displacement of atom 1 and the displacements of the others relative to it. This change has unit determinant. A uniform shift costs no elastic energy, so $\Phi$ acts only on the relative coordinates. Its block there, $\Phi'$, is $\Phi$ without the rows and columns of atom 1. The shift block is $\varepsilon M_{\rm tot}$ in each of three directions, and the cross terms are of order $\varepsilon$, entering the determinant only at order $\varepsilon^4$. Thus
\begin{equation}
\det(\Phi+\varepsilon M)\simeq\varepsilon^3M_{\rm tot}^3\det\Phi',
\qquad
\prod_s{}'\omega_s^2=\frac{M_{\rm tot}^3}{\det M}\det\Phi' .
\end{equation}
The mass factor is common to both phases. Taking half the logarithm of the ratio gives
\begin{equation}
L=\frac1{2N_f}\ln\frac{\det\Phi'_A}{\det\Phi'_B}.
\end{equation}
The classical $T_c$ depends on force constants, not on isotopic masses.

\textbf{Q.} If a phonon of B softens to zero, does $T_c$ go to zero?

\textbf{A.} That depends on how much of the Brillouin zone softens. If a whole flat band has frequency $\omega_0\to0$, then $L$ contains $-\ln\omega_0$ and diverges. At fixed $\Delta E$, harmonic $T_c$ tends to zero. Consider instead a valley $\omega^2=\omega_0^2+c^2q^2$ around one wavevector, inside a sphere of radius $q_m$. With $t=q/q_m$ and $s=\omega_0/(cq_m)$, the mean logarithm is
\begin{equation}
I(s)=\left\langle\ln\frac{\omega}{cq_m}\right\rangle
=\frac32\int_0^1t^2\ln(s^2+t^2)\,dt .
\end{equation}
At $s=0$ this becomes
\begin{equation}
I(0)=3\int_0^1t^2\ln t\,dt
=3\left[\frac{t^3}{3}\ln t-\frac{t^3}{9}\right]_0^1=-\frac13 .
\end{equation}
The small volume of the valley outweighs the logarithm. For $s=0.01$ quadrature gives $-0.33318$, already close to the limit. A valley of this kind therefore adds a finite amount to $L$. Close to $\omega_0=0$ the harmonic treatment of the soft modes fails anyway, because higher powers of displacement then limit their amplitude.

\section{Numbers for a high-\texorpdfstring{$\kappa$}{kappa} oxide}

\textbf{Q.} What does this give for a gate oxide?

\textbf{A.} Take nine flat bands per formula unit, as for three atoms, and $\Delta E=70$ meV. These are round model parameters, roughly in the regime of monoclinic (A) and tetragonal (B) zirconia, not a computed spectrum. The phonon energies in meV are
\begin{align*}
\hbar\omega_A&:\ 16,\,20,\,26,\,32,\,40,\,48,\,58,\,68,\,80;\\
\hbar\omega_B&:\ 15,\,19,\,20,\,30,\,38,\,46,\,56,\,66,\,82.
\end{align*}
The logarithmic ratios, in that order, add to
\begin{align}
L&=0.065+0.051+0.262+0.065+0.051\nonumber\\
&\quad+0.043+0.035+0.030-0.025=0.577 .
\end{align}
With both lists in ascending order, the third pair supplies almost half of the total, while the last opposes the transition. Such shares depend on the pairing; only the total does not. The entropy change is $k_BL=0.0497$ meV/K, so
\begin{equation}
T_c=\frac{70\ \text{meV}}{0.0497\ \text{meV/K}}\approx1408\ \text{K}
\quad(1135\,^\circ\text{C}).
\end{equation}
At 400 K, B lies 50 meV per formula unit above A; at a 1300 K anneal it lies only 5 meV above.

\textbf{Q.} How far can I trust four digits?

\textbf{A.} They follow from the chosen inputs, but the inputs are not known that well. To first order,
\begin{equation}
\frac{\delta T_c}{T_c}=\frac{\delta(\Delta E)}{\Delta E}-\frac{\delta L}{L}.
\end{equation}
Changing $\Delta E$ by $\mp10$ meV at fixed frequencies gives 1207 or 1609 K. Lowering B's soft band from 20 to 18 meV at fixed $\Delta E$ gives 1191 K.

\section{Quantum and anharmonic objections}

\textbf{Q.} Your softer phase also has less zero-point energy. Surely that matters?

\textbf{A.} It lowers the energy difference by 8 meV at $T=0$, but most of that is cancelled near $T_c$. With $x=\hbar\omega/k_BT$, a quantum mode has
\begin{align}
F_{\rm mode}&=\frac{\hbar\omega}{2}+k_BT\ln(1-e^{-x})
=k_BT\ln\left(2\sinh\frac x2\right)\nonumber\\
&=k_BT\left[\ln x+\frac{x^2}{24}+O(x^4)\right].
\end{align}
The thermal term supplies $-x/2$, which removes the zero-point term at high temperature. Define $D=\sum\omega_A^2-\sum\omega_B^2$. The crossing condition is then
\begin{equation}
\Delta E-k_BTL-\frac{\hbar^2D}{24k_BT}=0 .
\end{equation}
Write $T=T_c+\delta T$ and keep first order in the correction. Since $\Delta E=k_BT_cL$,
\begin{equation}
\delta T=-\frac{\hbar^2D}{24k_B^2T_cL}.
\end{equation}
Here $\hbar^2D=986$ meV$^2$ and $k_BT_c=121.35$ meV, so the free-energy correction is $986/(24\times121.35)=0.34$ meV and $\delta T\approx-7$ K. Summing the oscillator levels gives a crossing at 1401 K, in agreement.

\textbf{Q.} At 1400 K the crystal has expanded. You froze its volume.

\textbf{A.} Let $w=(V-V_0)/V_0$, with bulk modulus $K$, formula volume $v$, $n=9$ modes and a common Gr\"uneisen parameter $\gamma$, so that $\omega\propto V^{-\gamma}$. For small $w$, each phase changes its free energy by
\begin{equation}
\delta F=\tfrac12Kvw^2-n\gamma k_BTw .
\end{equation}
Its minimum is at $w=n\gamma k_BT/(Kv)$, where
\begin{equation}
\delta F=-\frac{(n\gamma k_BT)^2}{2Kv}.
\end{equation}
Take rough values $K=200$ GPa for both phases, $v_A=0.0350$ and $v_B=0.0335$ nm$^3$, $\gamma_A=1.2$ and $\gamma_B=1.5$. Minimization with the full logarithm of volume lowers A by 19 meV and B by 31 meV at the original $T_c$. The new crossing is 1227 K. The parabolic elastic energy omits a cubic term of the same order as the logarithmic refinement. A Birch--Murnaghan energy with $K'=dK/dp=4$ lowers A by 20 meV and B by 33 meV and puts the crossing at 1216 K, so this number is good to about 10 K even for the chosen inputs. The sign of this shift comes from B's larger $\gamma^2/(Kv)$; it is not general.

\textbf{Q.} And the soft mode, which surely moves too far for a parabola?

\textbf{A.} Take B's 20 meV band, the one lowered most relative to A though not B's lowest, and treat it as one independent coordinate per formula unit with the potential $\frac12fx^2+bx^4$. Expanding the configurational integral to first order in $b$ gives
\begin{equation}
\delta F=b\langle x^4\rangle=3b\left(\frac{k_BT}{f}\right)^2 .
\end{equation}
An effective mass of 16 u gives $f=153$ eV/nm$^2$ and an rms displacement $\sqrt{k_BT_c/f}=0.028$ nm. For an assumed $b=10^4$ eV/nm$^4$, the first-order shift is 19 meV but the full one-mode integral gives 12 meV: perturbation theory is already poor. Including this shift in B alone, and letting it vary with $T$, moves the crossing to 1761 K. Positive quartic terms in A would raise its free energy too and so act the other way: the same $b$ and mass applied also to A's 26 meV band bring the crossing back to 1568 K. Cubic terms and mode coupling are also missing, so even the sign of the total anharmonic shift is open.

\section{What changes in a gate stack}

\textbf{Q.} Gate oxides are a few nanometres thick. Does a bulk formula say anything there?

\textbf{A.} It gives the bulk part of a larger balance. Suppose A has the higher surface energy, by $\Delta\sigma=\sigma_A-\sigma_B$. A spherical grain of diameter $d$ has area $\pi d^2$ and contains $\pi d^3/(6v)$ formula units. Neglecting the volume difference between phases,
\begin{equation}
\Delta E\longrightarrow\Delta E-\frac{6v\,\Delta\sigma}{d}.
\end{equation}
For $d=10$ nm, $v=v_A$ and a rough $\Delta\sigma=0.3$ J/m$^2$, the subtraction is 39 meV. With $L$ fixed, the classical $T_c$ falls to 617 K; quantum oscillators give 601 K at this lower temperature. At $d=5.6$ nm the corrected static energy difference is zero; below that size this classical model favours B at every temperature. The neglected volume difference matters at this precision: the denser B grain also has less area. For $\sigma_B$ between 0.8 and 1.6 J/m$^2$ this subtracts a further 3 to 6 meV at $d=10$ nm, lowers $T_c$ by another 60 to 120 K and raises the critical diameter to 6.0--6.5 nm. The zero-point change of 8 meV found above also favours B at low temperature; including it raises this diameter further, to 6.8--7.3 nm. A flat film of thickness $h$ with two such faces has the subtraction $2v\Delta\sigma/h$ instead, three times smaller at $h=d$. Real interfaces have their own energies.

\textbf{Q.} Could pressure or the gate field do the same?

\textbf{A.} Hydrostatic pressure $p$ adds $pv$ to each phase, so it subtracts $p(v_A-v_B)$ from $\Delta E$. At 1 GPa and with the static volumes this is 9 meV, giving $T_c=1220$ K, a drop of 188 K. With the thermal expansion model above included at both pressures, the crossing moves from 1227 to 1099 K, a drop of only about 130 K (from 1216 to 1093 K with $K'=4$). For a field $\mathcal E$ held fixed, the potential per volume of a linear dielectric is, in Gaussian units,
\begin{equation}
\frac{\kappa\mathcal E^2}{8\pi}-\frac{\mathcal E(\kappa\mathcal E)}{4\pi}
=-\frac{\kappa\mathcal E^2}{8\pi}.
\end{equation}
If B has the larger dielectric constant, by $\Delta\kappa$, the field subtracts $v\Delta\kappa\mathcal E^2/(8\pi)$ from $\Delta E$, again with a common $v$. For $\Delta\kappa=20$ and 5 MV/cm this is 5 meV, and the formal crossing moves to 1311 K. That field is roughly at the breakdown scale of such oxides. At 400 K the gain is only a tenth of the 50 meV separation, so it does not reverse the bulk ordering of A and B in this model. The estimate leaves out polar phases, which thin zirconia films can enter at fields of this order. Their energy contains a term linear in the field, which can exceed the quadratic gain found here, so a real film needs them in the comparison.

\textbf{Q.} Then how should I set 1408 K beside real zirconia?

\textbf{A.} Bulk zirconia transforms from monoclinic to tetragonal on heating at roughly 1400 K. The closeness is no evidence for the model, because its round parameters were placed in that regime. The flat bands are a simplification, and the quartic coefficient is an assumption. The bulk formula also omits surfaces, interfaces and film strain. With the assumed $\Delta\sigma$, the surface term of a 10 nm spherical grain alone moves $T_c$ by about $-800$ K. Expansion and soft-mode anharmonicity moved it by about $-180$ and $+350$ K. Each shift was computed separately, and they cannot simply be added. Expansion and the quartic term together, with $f$ and $b$ held at their unexpanded values, give 1412 K, whereas adding the two shifts would give 1580 K.

\textbf{Q.} If I cool a film of B below its $T_c$, must it turn into A?

\textbf{A.} No. Equation \eqref{tc} locates equal free energies and contains no barrier or rate. Dynamical stability means that B remains a local minimum, so it can survive as a metastable phase. Whether it does so during cooling depends on nucleation, strain and time, which the two phonon sums do not determine.

\section*{Numbers as computed}
\begin{verbatim}
Quadrature test: T_c grid 2.870972, formula 2.870972
Soft valley, w_s/cQ=0.01: mean ln(w/cQ) = -0.33318
Static energy difference = 70.0 meV/f.u.
Band 1: A 16, B 15 meV; ln(A/B) 0.06454
Band 2: A 20, B 19 meV; ln(A/B) 0.05129
Band 3: A 26, B 20 meV; ln(A/B) 0.26236
Band 4: A 32, B 30 meV; ln(A/B) 0.06454
Band 5: A 40, B 38 meV; ln(A/B) 0.05129
Band 6: A 48, B 46 meV; ln(A/B) 0.04256
Band 7: A 58, B 56 meV; ln(A/B) 0.03509
Band 8: A 68, B 66 meV; ln(A/B) 0.02985
Band 9: A 80, B 82 meV; ln(A/B) -0.02469
Log sum L = 0.57684
Classical T_c = 1408.2 K = 1135.1 deg C
k_B T_c = 121.35 meV
Transition entropy = 0.04971 meV/K per f.u.
F_B-F_A at 400 K: classical 50.12 meV
  same, quantum: 48.94 meV
F_B-F_A at 1300 K: classical 5.38 meV
  same, quantum: 5.01 meV
T_c for dE -/+ 10 meV: 1207 / 1609 K
B soft band lowered to 18.0 meV: T_c 1191 K
Sum of squared-energy differences = 986 meV^2
Zero-point change in dE = -8.00 meV
Quantum T_c = 1401.4 K; estimated shift -6.81 K
Bulk modulus = 200 GPa
Volumes A, B = 0.0350, 0.0335 nm^3/f.u.
Grueneisen parameters A, B = 1.2, 1.5
Thermal strains at T_c: A 2.91, B 3.78 %
Expansion lowering: A 19.10, B 30.91 meV
T_c with expansion = 1227 K; quadratic estimate 1220 K
Soft-mode effective mass = 16 u
Soft stiffness = 153.1 eV/nm^2
Soft-mode harmonic rms displacement at T_c = 0.0282 nm
Quartic coefficient = 10000 eV/nm^4
Quartic F shift at T_c: integral 12.01, first order 18.85 meV
T_c with quartic soft mode = 1761 K
Grain diameter = 10 nm; surface difference 0.3 J/m^2
Surface gain = 39.32 meV; T_c 617 K
Diameter at which surface-corrected dE is zero = 5.62 nm
Pressure 1 GPa: gain 9.36 meV; T_c 1220 K
Field 5 MV/cm, kappa difference 20
Field gain = 4.84 meV; T_c 1311 K
\end{verbatim}
